**Magnetoelectric tensor of antiferromagnetic Cr2O3 from its magnetic symmetry**

The program tests that the linear magnetoelectric tensor, defined by mu0 M_j = alpha_ij E_i with E the electric field and M the magnetization, has only the components alpha_xx = alpha_yy and alpha_zz when the moments lie along the trigonal axis z in the order + - + -. It searches for all operations that preserve the atoms and moments, and asserts that there are 12 and that their invariance equations leave two constants. It also asserts that no constant survives in the paramagnet or for the order + - - +, and that moments along x leave four off-diagonal ones. Separately, a one-electron model on each Cr site gives the moment response without imposed symmetry. The output shows antisymmetric xy parts of equal size on the four sites, two positive and two negative, which cancel in the cell sum to rounding error. For a 200 nm film at 2 V, tilted by 30 degrees and with rough coefficients of 4 and 1 ps/m, it prints an induced mu0 M of 35 microtesla at 8.2 degrees from the trigonal axis. The last lines size neglected effects, of which the surface moment is the largest.

## Verification by program

```python
"""
Result under test: in antiferromagnetic Cr2O3 (moments along the trigonal axis z,
order + - + -) the linear magnetoelectric tensor is diag(p, p, q).
Definition: mu0 M_j = alpha_ij E_i  (E electric field, M magnetization).
A symmetry operation is an orthogonal matrix R with a time sign theta = +1 or -1
(-1: includes time reversal); invariance: alpha = theta det(R) R alpha R^T.
Road 1: find the group from atoms and moments, then solve the invariance equations.
Road 2: compute the moment response of a one-electron shell model on every Cr site,
in the potential of the real surroundings, without imposing any symmetry.
Units: eV, angstrom, Bohr magneton for the model; engineering units for the film.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.linalg import null_space
from scipy.optimize import brentq
from scipy.special import lpmv, factorial

# ---------- crystal structure (rough lattice data, hexagonal cell) ----------
a_lat, c_lat, z_cr, x_ox = 5.0, 14.0, 0.35, 0.31
cell = np.array([[a_lat, -a_lat / 2, 0],
                 [0, a_lat * np.sqrt(3) / 2, 0],
                 [0, 0, c_lat]])                      # columns are lattice vectors
centering = np.array([[0, 0, 0], [2/3, 1/3, 1/3], [1/3, 2/3, 2/3]])
cr_types = np.array([[0, 0, z_cr], [0, 0, 0.5 - z_cr],
                     [0, 0, -z_cr], [0, 0, 0.5 + z_cr]])
ox_types = np.array([[x_ox, 0, .25], [0, x_ox, .25], [-x_ox, -x_ox, .25],
                     [-x_ox, 0, .75], [0, -x_ox, .75], [x_ox, x_ox, .75]])
frac = np.vstack([cr_types + t for t in centering]
                 + [ox_types + t for t in centering]) % 1.0
is_cr = np.arange(len(frac)) < 12
order_cr2o3 = np.array([-1, 1, 1, -1])    # + - + - when sorted by height
order_other = np.array([-1, 1, -1, 1])    # + - - + when sorted by height
sorted_sites = np.argsort(cr_types[:, 2] % 1.0)
assert list(order_cr2o3[sorted_sites]) == [1, -1, 1, -1]
assert list(order_other[sorted_sites]) == [1, -1, -1, 1]

# ---------- all integer matrices that preserve the lattice metric ----------
metric = cell.T @ cell
trial = np.array(list(product((-1, 0, 1), repeat=9))).reshape(-1, 3, 3)
images = np.einsum('nki,kl,nlj->nij', trial, metric, trial)
lattice_ops = trial[np.all(np.abs(images - metric) < 1e-8, axis=(1, 2))]


def magnetic_group(order, direction):
    """All (R, theta) that, with some translation, keep atoms and moments."""
    moments = np.zeros((len(frac), 3))
    moments[:12] = np.outer(np.tile(order, 3), direction)
    found = []
    for W in lattice_ops:
        R = cell @ W @ np.linalg.inv(cell)
        det = round(np.linalg.det(R))
        moved = frac @ W.T
        allowed = set()
        for k in range(12):
            diff = (moved + frac[k] - moved[0])[:, None, :] - frac[None, :, :]
            match = np.all(np.abs(diff - np.round(diff)) < 1e-6, axis=2)
            if not np.all(match.any(axis=1)):
                continue
            target = match.argmax(axis=1)
            if not np.array_equal(is_cr[target], is_cr):
                continue
            for theta in (1, -1):
                turned = theta * det * moments @ R.T
                if np.allclose(turned, moments[target], atol=1e-8):
                    allowed.add(theta)
        found += [(R, theta) for theta in sorted(allowed)]
    return found


def invariant_projector(group):
    """Projector on the 9-component tensors that every operation leaves unchanged."""
    rows = [theta * np.linalg.det(R) * np.kron(R, R) - np.eye(9)
            for R, theta in group]
    N = null_space(np.vstack(rows), rcond=1e-9)
    return N @ N.T, N.shape[1]


names = np.array([i + j for i in 'xyz' for j in 'xyz'])


def surviving(P):
    return ' '.join(names[np.diag(P) > 1e-8]) or 'none'


z_axis, x_axis = np.array([0, 0, 1.]), np.array([1., 0, 0])
group = magnetic_group(order_cr2o3, z_axis)
P_full, n_full = invariant_projector(group)
u_perp = np.diag([1, 1, 0]).ravel() / np.sqrt(2)
u_par = np.diag([0, 0, 1]).ravel()
assert len(group) == 12 and n_full == 2
assert np.allclose(P_full, np.outer(u_perp, u_perp) + np.outer(u_par, u_par), atol=1e-8)
assert all(abs(theta * np.linalg.det(R) - 1) < 1e-8 for R, theta in group)
n_inv_time = sum(np.allclose(R, -np.eye(3)) and th == -1 for R, th in group)
n_inv = sum(np.allclose(R, -np.eye(3)) and th == 1 for R, th in group)
n_time = sum(np.allclose(R, np.eye(3)) and th == -1 for R, th in group)
assert (n_inv_time, n_inv, n_time) == (1, 0, 0)
character_count = sum(th * np.linalg.det(R) * np.trace(R)**2 for R, th in group) / len(group)
assert abs(character_count - n_full) < 1e-8

unprimed = [g for g in group if g[1] == 1]
threefold = [g for g in unprimed if abs(np.trace(g[0])) < 1e-8]
twofold = [g for g in unprimed if abs(np.trace(g[0]) + 1) < 1e-8]
assert len(unprimed) == 6 and len(threefold) == 2 and len(twofold) == 3
assert any(np.allclose(R, np.diag([1, -1, -1]), atol=1e-8) for R, _ in twofold)
P_three, n_three = invariant_projector(threefold)
u_anti = np.array([[0, 1, 0], [-1, 0, 0], [0, 0, 0]]).ravel() / np.sqrt(2)
assert n_three == 3
assert np.allclose(P_three, P_full + np.outer(u_anti, u_anti), atol=1e-8)
P_rot, n_rot = invariant_projector(unprimed)
assert np.allclose(P_rot, P_full, atol=1e-8)      # primed operations add nothing

group_para = magnetic_group(np.zeros(4), z_axis)
group_other = magnetic_group(order_other, z_axis)
group_basal = magnetic_group(order_cr2o3, x_axis)
P_para, n_para = invariant_projector(group_para)
P_other, n_other = invariant_projector(group_other)
P_basal, n_basal = invariant_projector(group_basal)
assert n_para == 0 and n_other == 0 and n_basal == 4
assert np.all(np.diag(P_basal)[[0, 4, 8]] < 1e-8)

# ---------- one-electron shell model on each Cr site ----------
shell_radius, screening, cutoff = 0.7, 1.0, 4.5        # angstrom
level = {0: 8.0, 1: 5.0, 2: 0.0}                       # eV for s, p, d
spin_orbit, exchange = 0.2, 2.0                        # eV
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom

u, wu = np.polynomial.legendre.leggauss(24)
phi = 2 * np.pi * np.arange(48) / 48
U, PHI = [g.ravel() for g in np.meshgrid(u, phi, indexing='ij')]
weight = np.repeat(wu, 48) * 2 * np.pi / 48
unit = np.array([np.sqrt(1 - U**2) * np.cos(PHI), np.sqrt(1 - U**2) * np.sin(PHI), U])
lm = [(l, m) for l in range(3) for m in range(-l, l + 1)]


def harmonic(l, m):
    k = abs(m)
    norm = np.sqrt((2*l + 1) / (4*np.pi) * factorial(l - k) / factorial(l + k))
    y = norm * lpmv(k, l, U) * np.exp(1j * k * PHI)
    return y if m >= 0 else (-1)**k * y.conj()


Y = np.array([harmonic(l, m) for l, m in lm])


def orbital_matrix(function):
    return (Y.conj() * (weight * function)) @ Y.T


assert np.allclose(orbital_matrix(np.ones_like(U)), np.eye(9), atol=1e-12)
L_plus = np.zeros((9, 9), complex)
for col, (l, m) in enumerate(lm):
    if m < l:
        L_plus[lm.index((l, m + 1)), col] = np.sqrt(l*(l + 1) - m*(m + 1))
L_orb = [(L_plus + L_plus.conj().T) / 2, (L_plus - L_plus.conj().T) / 2j,
         np.diag([m for _, m in lm]).astype(complex)]
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]
L = [np.kron(o, np.eye(2)) for o in L_orb]
S = [np.kron(np.eye(9), p / 2) for p in pauli]
moment_op = [-(L[i] + 2 * S[i]) for i in range(3)]     # Bohr magnetons
position_op = [np.kron(orbital_matrix(shell_radius * unit[i]), np.eye(2)) for i in range(3)]

shifts = np.array(list(product(range(-2, 3), range(-2, 3), range(-1, 2))))
all_pos = ((frac[None] + shifts[:, None]).reshape(-1, 3)) @ cell.T
all_charge = np.tile(np.where(is_cr, 3.0, -2.0), len(shifts))


def site_potential(site):
    rel = all_pos - cell @ frac[site]
    dist = np.linalg.norm(rel, axis=1)
    near = (dist > 0.1) & (dist < cutoff)
    sep = np.linalg.norm(shell_radius * unit.T[:, None] - rel[near][None], axis=2)
    energy = -coulomb * np.sum(all_charge[near] * np.exp(-sep / screening) / sep, axis=1)
    return np.kron(orbital_matrix(energy), np.eye(2))


potential = [site_potential(k) for k in range(4)]
level_matrix = np.kron(np.diag([level[l] for l, _ in lm]), np.eye(2))


def site_hamiltonian(site, sign, field=(0, 0, 0)):
    H = level_matrix + potential[site] + 2 * exchange * sign * S[2]
    for i in range(3):
        H = H + spin_orbit * L[i] @ S[i] + field[i] * position_op[i]
    return H


def site_moment(site, sign, field=(0, 0, 0)):
    _, vec = np.linalg.eigh(site_hamiltonian(site, sign, field))
    g = vec[:, 0]
    return np.array([(g.conj() @ op @ g).real for op in moment_op])


def site_response(site, sign):
    """Linear response d(moment_j)/d(E_i) from the sum over excited states."""
    energy, vec = np.linalg.eigh(site_hamiltonian(site, sign))
    gap = energy[1:] - energy[0]
    g, ex = vec[:, 0], vec[:, 1:]
    dip = [ex.conj().T @ op @ g for op in position_op]
    mom = [g.conj() @ op @ ex for op in moment_op]
    return np.array([[-2 * np.sum(mom[j] * dip[i] / gap).real for j in range(3)]
                     for i in range(3)]), gap[0]


def cell_response(order):
    return sum(site_response(k, order[k])[0] for k in range(4))


site_alpha = [site_response(k, order_cr2o3[k])[0] for k in range(4)]
lowest_gap = min(site_response(k, order_cr2o3[k])[1] for k in range(4))
scale = max(np.abs(s).max() for s in site_alpha)
model = cell_response(order_cr2o3)
model_other = cell_response(order_other)
model_reversed = cell_response(-order_cr2o3)
site_anti = [(s[0, 1] - s[1, 0]) / 2 for s in site_alpha]
zero_tol = 1e-8 * scale        # rounding, amplified by small level spacings
assert lowest_gap > 1e-3
assert min(abs(v) for v in site_anti) > 1e-5 * scale
assert np.abs(model - np.diag(np.diag(model))).max() < zero_tol
assert abs(model[0, 0] - model[1, 1]) < zero_tol
assert min(abs(model[0, 0]), abs(model[2, 2])) > 1e-5 * scale
assert abs(model[0, 0] - model[2, 2]) > 1e-5 * scale
assert np.abs(model_other).max() < zero_tol
assert np.abs(model_reversed + model).max() < zero_tol


def cell_moment(field):
    return sum(site_moment(k, order_cr2o3[k], field) for k in range(4))


small = 1e-4 * np.array([0.5, 0.7, 0.4])
difference = (cell_moment(small) - cell_moment(-small)) / 2
assert np.linalg.norm(difference - model.T @ small) < 1e-3 * np.linalg.norm(difference)
large = 300 * small
even_cell = np.abs(cell_moment(large) + cell_moment(-large)).max() / 2
even_site = np.abs((site_moment(0, order_cr2o3[0], large)
                    + site_moment(0, order_cr2o3[0], -large)) / 2
                   - site_moment(0, order_cr2o3[0])).max()
assert np.abs(cell_moment((0, 0, 0))).max() < 1e-9
assert even_cell < 1e-9 and even_site > 1e-6

# ---------- worked example: tilted film (rough typical material values) ----------
alpha_par, alpha_perp = 4.0, 1.0                       # ps/m
thickness_nm, voltage, tilt_deg, temperature = 200.0, 2.0, 30.0, 260.0
tilt = np.radians(tilt_deg)
field = voltage / (thickness_nm * 1e-9)                # V/m
alpha = np.diag([alpha_perp, alpha_perp, alpha_par]) * 1e-12
normal = np.array([np.sin(tilt), 0, np.cos(tilt)])
in_plane = np.array([np.cos(tilt), 0, -np.sin(tilt)])
mu0M = alpha.T @ (field * normal)                      # tesla
M_size = np.linalg.norm(mu0M) / const.mu_0             # A/m
angle_M = np.degrees(np.arctan2(mu0M[0], mu0M[2]))
mu_B = const.physical_constants['Bohr magneton'][0]
volume_per_cr = np.linalg.det(cell) * 1e-30 / 12
moment_per_cr = M_size * volume_per_cr / mu_B
alpha_nn = normal @ mu0M / field * 1e12
alpha_nt = in_plane @ mu0M / field * 1e12
assert abs(alpha_nn - (alpha_par*np.cos(tilt)**2 + alpha_perp*np.sin(tilt)**2)) < 1e-10
assert abs(alpha_nt + (alpha_par - alpha_perp)*np.sin(tilt)*np.cos(tilt)) < 1e-10

# ---------- sizes of neglected effects ----------
surface_area = a_lat**2 * np.sqrt(3) / 2 * 1e-20
surface_moment = 3 * mu_B / surface_area               # A, one spin-3/2 ion per cell
bulk_moment = M_size * thickness_nm * 1e-9             # A
minority = 0.05
domain_factor = (1 - minority) - minority
neel, spin = 310.0, 1.5


def brillouin(x):
    p, q = (2*spin + 1) / (2*spin), 1 / (2*spin)
    return p / np.tanh(p*x) - q / np.tanh(q*x)


def mean_field_alpha(T):
    """Sublattice order times parallel susceptibility, arbitrary scale."""
    c = 3 * spin / (spin + 1)
    m = brentq(lambda s: brillouin(c*s*neel/T) - s, 1e-3, 1.0)
    x = c * m * neel / T
    slope = (brillouin(x + 1e-5) - brillouin(x - 1e-5)) / 2e-5
    return m * slope / (T + c * neel * slope)


drift = mean_field_alpha(temperature + 10) / mean_field_alpha(temperature) - 1
susceptibility, stray_uT = 1e-3, 50.0
gap_eV, bond_A, breakdown, barrier_eV = 3.0, 2.0, 1.0, 1.0
field_MVcm = field * 1e-8
cubic_ratio = (field * bond_A * 1e-10 / gap_eV)**2
wkb = (4 * np.sqrt(2 * const.m_e) * (barrier_eV * const.e)**1.5
       / (3 * const.hbar * const.e * field))

print(f"lattice-preserving matrices: {len(lattice_ops)}")
print(f"magnetic group operations: {len(group)}, without time reversal: {len(unprimed)}")
print(f"threefold rotations: {len(threefold)}, twofold rotations: {len(twofold)}")
print(f"inversion with time reversal / inversion / time reversal: {n_inv_time} {n_inv} {n_time}")
print(f"constants, threefold axis only: {n_three} ({surviving(P_three)})")
print(f"constants, six rotations: {n_rot}; full group: {n_full} ({surviving(P_full)})")
print(f"constants from character sum: {character_count:.6f}")
print(f"paramagnet: {len(group_para)} operations, {n_para} constants")
print(f"order + - - +: {len(group_other)} operations, {n_other} constants")
print(f"moments along x: {len(group_basal)} operations, {n_basal} constants ({surviving(P_basal)})")
print(f"rough lattice: a = {a_lat} angstrom, c = {c_lat} angstrom, z(Cr) = {z_cr}, x(O) = {x_ox}")
print(f"shell model: radius {shell_radius}, screening {screening}, cutoff {cutoff} angstrom")
print(f"shell levels s, p, d: {level[0]}, {level[1]}, {level[2]} eV")
print(f"spin-orbit {spin_orbit} eV, exchange {exchange} eV, lowest gap {lowest_gap:.4f} eV")
print("response unit below: Bohr magneton per (V/angstrom)")
for k in range(4):
    s = site_alpha[k]
    print(f"site z={frac[k, 2]:.2f}: xx {s[0, 0]:.5f}, zz {s[2, 2]:.5f}, antisym xy {site_anti[k]:.5f}")
print(f"cell sum: xx {model[0, 0]:.5f}, yy {model[1, 1]:.5f}, zz {model[2, 2]:.5f}")
print(f"cell sum, largest off-diagonal: {np.abs(model - np.diag(np.diag(model))).max():.1e}")
print(f"reversed domain: xx {model_reversed[0, 0]:.5f}, zz {model_reversed[2, 2]:.5f}")
print(f"order + - - +, largest component: {np.abs(model_other).max():.1e}")
print(f"test field for even part: {np.linalg.norm(large):.4f} V/angstrom")
print(f"even moment, one site: {even_site:.2e}, cell: {even_cell:.1e} Bohr magneton")
print(f"film: {thickness_nm:.0f} nm, {voltage:.1f} V, tilt {tilt_deg:.0f} deg, {temperature:.0f} K")
print(f"rough alpha along axis {alpha_par:.1f} ps/m, across {alpha_perp:.1f} ps/m")
print(f"electric field: {field_MVcm:.3f} MV/cm")
print(f"mu0 M across axis: {mu0M[0]*1e6:.2f} microtesla, along axis: {mu0M[2]*1e6:.2f} microtesla")
print(f"mu0 M size: {np.linalg.norm(mu0M)*1e6:.2f} microtesla = {M_size:.2f} A/m")
print(f"angle of M from trigonal axis: {angle_M:.2f} deg")
print(f"volume per Cr: {volume_per_cr*1e30:.2f} angstrom^3")
print(f"induced moment per Cr: {moment_per_cr:.2e} Bohr magneton")
print(f"film frame: normal-normal {alpha_nn:.3f} ps/m, normal-in-plane {alpha_nt:.3f} ps/m")
print(f"bulk moment per area: {bulk_moment*1e6:.2f} microampere")
print(f"basal surface moment per area: {surface_moment*1e6:.1f} microampere")
print(f"surface / bulk moment: {surface_moment/bulk_moment:.1f}")
print(f"minority domain fraction {minority:.2f}: alpha times {domain_factor:.2f}")
print(f"mean-field drift of axial alpha for +10 K (Neel {neel:.0f} K): {100*drift:.1f} %")
print(f"stray field {stray_uT:.0f} microtesla, susceptibility {susceptibility:.0e}:"
      f" mu0 M = {stray_uT*susceptibility:.3f} microtesla")
print(f"cubic / linear term, order of size (gap {gap_eV} eV, length {bond_A} angstrom): {cubic_ratio:.1e}")
print(f"field / rough breakdown field ({breakdown:.0f} MV/cm): {field_MVcm/breakdown:.2f}")
print(f"tunnelling exponent ({barrier_eV:.0f} eV barrier, free mass): {wkb:.0f}")
print("verified")
```

It prints:

```
lattice-preserving matrices: 24
magnetic group operations: 12, without time reversal: 6
threefold rotations: 2, twofold rotations: 3
inversion with time reversal / inversion / time reversal: 1 0 0
constants, threefold axis only: 3 (xx xy yx yy zz)
constants, six rotations: 2; full group: 2 (xx yy zz)
constants from character sum: 2.000000
paramagnet: 24 operations, 0 constants
order + - - +: 12 operations, 0 constants
moments along x: 4 operations, 4 constants (xy xz yx zx)
rough lattice: a = 5.0 angstrom, c = 14.0 angstrom, z(Cr) = 0.35, x(O) = 0.31
shell model: radius 0.7, screening 1.0, cutoff 4.5 angstrom
shell levels s, p, d: 8.0, 5.0, 0.0 eV
spin-orbit 0.2 eV, exchange 2.0 eV, lowest gap 0.0913 eV
response unit below: Bohr magneton per (V/angstrom)
site z=0.35: xx -0.11309, zz -0.00315, antisym xy -0.00139
site z=0.15: xx -0.11309, zz -0.00315, antisym xy 0.00139
site z=0.65: xx -0.11309, zz -0.00315, antisym xy -0.00139
site z=0.85: xx -0.11309, zz -0.00315, antisym xy 0.00139
cell sum: xx -0.45237, yy -0.45237, zz -0.01260
cell sum, largest off-diagonal: 6.1e-15
reversed domain: xx 0.45237, zz 0.01260
order + - - +, largest component: 6.5e-15
test field for even part: 0.0285 V/angstrom
even moment, one site: 3.28e-05, cell: 1.2e-14 Bohr magneton
film: 200 nm, 2.0 V, tilt 30 deg, 260 K
rough alpha along axis 4.0 ps/m, across 1.0 ps/m
electric field: 0.100 MV/cm
mu0 M across axis: 5.00 microtesla, along axis: 34.64 microtesla
mu0 M size: 35.00 microtesla = 27.85 A/m
angle of M from trigonal axis: 8.21 deg
volume per Cr: 25.26 angstrom^3
induced moment per Cr: 7.59e-05 Bohr magneton
film frame: normal-normal 3.250 ps/m, normal-in-plane -1.299 ps/m
bulk moment per area: 5.57 microampere
basal surface moment per area: 128.5 microampere
surface / bulk moment: 23.1
minority domain fraction 0.05: alpha times 0.90
mean-field drift of axial alpha for +10 K (Neel 310 K): -5.3 %
stray field 50 microtesla, susceptibility 1e-03: mu0 M = 0.050 microtesla
cubic / linear term, order of size (gap 3.0 eV, length 2.0 angstrom): 4.4e-07
field / rough breakdown field (1 MV/cm): 0.10
tunnelling exponent (1 eV barrier, free mass): 683
verified
```
